# Debugging a numerical check: LO frequency error from an overestimated dielectric constant in GaAs and MgO

```python
"""LO frequency error caused by an overestimated electronic dielectric constant.

Result under test, for a cubic crystal with two atoms per cell (atomic units):
    w_LO^2 = w_TO^2 + 4 pi Z^2 / (V mu eps)
    w_LO(new) / w_LO = sqrt(1 - f d/(1+d)),   f = 1 - w_TO^2/w_LO^2
when eps is replaced by (1+d) eps at fixed w_TO and Z.
Z: Born charge, V: primitive-cell volume, mu: reduced mass,
eps: clamped-ion dielectric constant, d: its relative overestimate.
Independent road: real-space dipole sums in a slab, and diagonalization of
a crystal of charged polarizable ions built on those sums.
Material inputs are rough typical values, not computed from first principles.
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

BOHR_A = sc.physical_constants["Bohr radius"][0] * 1e10
HARTREE_CM = sc.physical_constants["hartree-inverse meter relationship"][0] / 100
AMU_ME = sc.atomic_mass / sc.m_e
CM_TO_MEV = sc.h * sc.c * 100 / sc.e * 1000
OVER = 0.10


def slab_fields(offset, smooth, layers):
    """In-plane and normal field per unit dipole inside an fcc (001) slab.

    Lengths are in cubic lattice constants. A smooth in-plane window limits
    the explicit sum; the remainder is integrated as a continuous sheet.
    """
    n = int(4.8 * smooth)
    index = np.arange(-n, n + 1)
    ix, iy = np.meshgrid(index, index, indexing="ij")
    along, normal = 0.0, 0.0
    for m in range(-layers, layers + 1):
        keep = (ix + iy + m) % 2 == 0
        x = ix[keep] / 2 + offset[0]
        y = iy[keep] / 2 + offset[1]
        z = m / 2 + offset[2]
        rho2 = x**2 + y**2
        r2 = rho2 + z**2
        other = r2 > 1e-9                      # a dipole does not act on itself
        x, rho2, r2 = x[other], rho2[other], r2[other]
        window = np.exp(-(rho2 / smooth**2) ** 2)
        along += np.sum(window * (3 * x**2 - r2) / r2**2.5)
        normal += np.sum(window * (3 * z**2 - r2) / r2**2.5)

        def remainder(rho):
            outside = -np.expm1(-(rho / smooth) ** 4)
            return rho * outside * (2 * z**2 - rho**2) / (rho**2 + z**2) ** 2.5

        edge = 3 * smooth
        tail = quad(remainder, 0, smooth, limit=200)[0]
        tail += quad(remainder, smooth, edge, limit=200)[0]
        tail -= edge**2 / (edge**2 + z**2) ** 1.5
        tail *= 2 * np.pi / 0.5                # area per dipole in a layer: 1/2
        normal += tail
        along -= tail / 2
    return np.array([along, normal])


class IonCrystal:
    """Two charged polarizable ions per cell, coupled by a spring and dipoles."""

    def __init__(self, a_bohr, masses, same, cross):
        self.volume = a_bohr**3 / 4
        self.masses = np.array(masses)
        self.mu = masses[0] * masses[1] / sum(masses)
        self.along, self.normal = [
            np.array([[same[i], cross[i]], [cross[i], same[i]]]) / a_bohr**3
            for i in (0, 1)]

    def site_field(self, coupling, alpha, source):
        polar = np.diag([0.25 * alpha, 0.75 * alpha])
        return np.linalg.solve(np.eye(2) - coupling @ polar, source)

    def eps(self, alpha):
        field = self.site_field(self.along, alpha, np.ones(2))
        dipole = alpha * (0.25 * field[0] + 0.75 * field[1])
        return 1 + 4 * np.pi * dipole / self.volume

    def born(self, alpha, charge):
        moved = np.array([charge, 0.0])        # first ion displaced by one unit
        field = self.site_field(self.along, alpha, self.along @ moved)
        return charge + alpha * (0.25 * field[0] + 0.75 * field[1])

    def optical_sq(self, coupling, alpha, charge, spring):
        q = np.diag([charge, -charge])
        hessian = spring * np.array([[1.0, -1.0], [-1.0, 1.0]])
        hessian = hessian - q @ self.site_field(coupling, alpha, coupling @ q)
        dyn = hessian / np.sqrt(np.outer(self.masses, self.masses))
        values = np.linalg.eigvalsh((dyn + dyn.T) / 2)
        return values[np.argmax(np.abs(values))]

    def tune(self, eps, born, to_au):
        top = 0.99 * 3 * self.volume / (4 * np.pi)
        alpha = brentq(lambda t: self.eps(t) - eps, 0, top, xtol=1e-12)
        charge = born / self.born(alpha, 1.0)
        bare = self.optical_sq(self.along, alpha, charge, 0.0)
        return alpha, charge, self.mu * (to_au**2 - bare)


def lo_cm(a_ang, born, eps, to, mu):
    """LO frequency in cm^-1 from the derived formula."""
    volume = (a_ang / BOHR_A) ** 3 / 4
    return np.sqrt(to**2 + 4 * np.pi * born**2 / (volume * mu * eps) * HARTREE_CM**2)


def lo_from_dielectric_zero(a_ang, born, eps, to, mu):
    """LO frequency in cm^-1 as the zero of eps(omega), in SI units."""
    density = 4 / (a_ang * 1e-10) ** 3
    unit = 2 * np.pi * sc.c * 100
    strength = density * (born * sc.e) ** 2 / (sc.epsilon_0 * mu * sc.m_e)
    return brentq(lambda w: eps + strength / ((to * unit)**2 - (w * unit)**2),
                  1.0001 * to, 6 * to, xtol=1e-10)


# Expansion of the exact ratio in the relative overestimate.
d, f = sp.symbols("d f", positive=True)
series = sp.series(sp.sqrt(1 - f * d / (1 + d)), d, 0, 3).removeO()
assert sp.simplify(series - (1 - f * d / 2 + (f / 2 - f**2 / 8) * d**2)) == 0

# Slab sums: Lorentz field in the plane, Lorentz minus 4 pi P along the normal.
offsets = {"same sublattice": (0, 0, 0), "rocksalt": (0.5, 0.5, 0.5),
           "zincblende": (0.25, 0.25, 0.25)}
sums = {}
worst_shift = 0.0
print("Slab dipole fields in units of 4 pi P (in-plane, normal)")
for name, offset in offsets.items():
    coarse = slab_fields(offset, 20, 3)
    fine = slab_fields(offset, 40, 6)
    scaled = fine / (16 * np.pi)
    worst_shift = max(worst_shift, np.max(np.abs(fine - coarse)) / (16 * np.pi))
    assert np.allclose(scaled, [1 / 3, -2 / 3], atol=1e-6)
    sums[name] = fine
    print(f"  {name}: {scaled[0]:.6f}, {scaled[1]:.6f}")
assert worst_shift < 1e-5
print(f"  largest shift, 7 to 13 layers and doubled range: {worst_shift:.1e}")
print(f"Overestimate of eps_inf: {100*OVER:.0f} %")
print(f"Limit of LO error for f -> 1: {100*(1/np.sqrt(1+OVER)-1):.2f} %")
print(f"Born-charge excess that cancels it: {100*(np.sqrt(1+OVER)-1):.2f} %")

materials = {
    "GaAs": dict(a=5.7, born=2.1, eps=11.0, to=270.0, gap=1.4,
                 amu=(69.7, 74.9), lattice="zincblende"),
    "MgO": dict(a=4.2, born=2.0, eps=3.0, to=400.0, gap=7.8,
                amu=(24.3, 16.0), lattice="rocksalt"),
}
for name, m in materials.items():
    a, born, eps, to = m["a"], m["born"], m["eps"], m["to"]
    masses = [x * AMU_ME for x in m["amu"]]
    mu = masses[0] * masses[1] / sum(masses)
    ref = lo_cm(a, born, eps, to, mu)
    new = lo_cm(a, born, eps * (1 + OVER), to, mu)
    shift = new - ref
    frac = 1 - (to / ref) ** 2
    first = -ref * frac * OVER / 2
    second = first + ref * (frac / 2 - frac**2 / 8) * OVER**2

    for value, e in ((ref, eps), (new, eps * (1 + OVER))):
        assert abs(lo_from_dielectric_zero(a, born, e, to, mu) - value) < 1e-4
    assert abs(ref * np.sqrt(1 - frac * OVER / (1 + OVER)) - new) < 1e-8
    assert abs(second - shift) < abs(first - shift)

    # Microscopic crystal tuned to the same eps, Born charge and TO frequency.
    crystal = IonCrystal(a / BOHR_A, masses, sums["same sublattice"],
                         sums[m["lattice"]])
    micro = []
    tuned = []
    for e in (eps, eps * (1 + OVER)):
        alpha, charge, spring = crystal.tune(e, born, to / HARTREE_CM)
        tuned.append((alpha, charge, spring))
        to_check = np.sqrt(crystal.optical_sq(crystal.along, alpha, charge, spring))
        assert abs(to_check * HARTREE_CM - to) < 1e-2
        micro.append(HARTREE_CM * np.sqrt(
            crystal.optical_sq(crystal.normal, alpha, charge, spring)))
    assert abs(micro[0] - ref) < 1e-2 and abs(micro[1] - new) < 1e-2

    # Only the polarizability is raised: Born charge and TO frequency follow.
    free = (tuned[1][0], tuned[0][1], tuned[0][2])
    free_born = crystal.born(free[0], free[1])
    free_to = HARTREE_CM * np.sqrt(crystal.optical_sq(crystal.along, *free))
    free_lo = HARTREE_CM * np.sqrt(crystal.optical_sq(crystal.normal, *free))
    assert abs(free_born / born - (eps * (1 + OVER) + 2) / (eps + 2)) < 1e-4
    assert free_to < to

    spread = []
    for s1, s2, s3 in itertools.product((-1, 1), repeat=3):
        args = (born * (1 + 0.05 * s1), eps * (1 + 0.05 * s2), to * (1 + 0.02 * s3))
        spread.append(lo_cm(a, args[0], args[1] * (1 + OVER), args[2], mu)
                      - lo_cm(a, *args, mu))
    ratio = (ref * CM_TO_MEV / 1000 / m["gap"]) ** 2
    eps_moving = 1 + (eps - 1) / (1 - ratio)

    print(f"{name}, rough inputs: a = {a} angstrom, Z* = {born} e, eps_inf = {eps}")
    print(f"  TO = {to:.0f} cm^-1, gap = {m['gap']} eV, masses = {m['amu']} u")
    print(f"  cell volume = {crystal.volume:.1f} bohr^3, mu = {mu:.0f} m_e")
    print(f"  LO^2 - TO^2 = {ref**2-to**2:.0f} cm^-2, f = {frac:.4f}")
    print(f"  LO reference = {ref:.2f}, with raised eps = {new:.2f} cm^-1")
    print(f"  LO error = {shift:.2f} cm^-1 = {shift*CM_TO_MEV:.3f} meV"
          f" = {100*shift/ref:.2f} %")
    print(f"  first order = {first:.2f}, second order = {second:.2f} cm^-1")
    print(f"  splitting = {ref-to:.2f} -> {new-to:.2f} cm^-1"
          f" ({100*shift/(ref-to):.1f} %)")
    print(f"  ion-crystal LO = {micro[0]:.2f} -> {micro[1]:.2f} cm^-1")
    print(f"  error range (Z*, eps 5 %, TO 2 %): {min(spread):.2f}"
          f" to {max(spread):.2f} cm^-1")
    print(f"  LO shift, Z* up 3 %: {lo_cm(a, 1.03*born, eps, to, mu)-ref:+.2f} cm^-1")
    print(f"  LO shift, TO down 3 %: {lo_cm(a, born, eps, 0.97*to, mu)-ref:+.2f} cm^-1")
    print(f"  LO shift, a up 1 %, TO fixed:"
          f" {lo_cm(1.01*a, born, eps, to, mu)-ref:+.2f} cm^-1")
    print(f"  LO shift, eps at LO frequency:"
          f" {lo_cm(a, born, eps_moving, to, mu)-ref:+.4f} cm^-1")
    print(f"  polarizability alone raised: Z* = {free_born:.3f} e,"
          f" TO = {free_to:.2f} cm^-1")
    print(f"    LO shift then = {free_lo-ref:+.2f} cm^-1")

    if name == "GaAs":
        carriers, band_mass = 1e17, 0.07       # cm^-3 and m_e, rough n-type case
        density = carriers * (BOHR_A * 1e-8) ** 3
        plasma = HARTREE_CM * np.sqrt(4 * np.pi * density / (band_mass * eps))
        total = ref**2 + plasma**2
        upper = np.sqrt((total + np.sqrt(total**2 - 4 * (plasma * to)**2)) / 2)
        root = brentq(lambda w: (ref**2 - w**2) / (to**2 - w**2) - (plasma / w)**2,
                      ref, 3 * ref, xtol=1e-10)
        assert abs(root - upper) < 1e-6
        print(f"  n-type, {carriers:.0e} cm^-3, band mass {band_mass} m_e:"
              f" plasma = {plasma:.1f} cm^-1")
        print(f"    upper coupled mode minus LO = {upper-ref:+.2f} cm^-1")

print("every check passed")
```

Output of this version:

```
Slab dipole fields in units of 4 pi P (in-plane, normal)
  same sublattice: 0.333333, -0.666667
  rocksalt: 0.333333, -0.666667
  zincblende: 0.333333, -0.666667
Traceback (most recent call last):
  File "check.py", line 139, in <module>
    assert worst_shift < 1e-5
           ^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The fault was in the program: the rocksalt field point was placed half a lattice constant below the middle layer, so the 7-layer slab ended only one lattice constant below it. The first missing layer, at 1.5 lattice constants, contributes about 1.4e-5 in the printed units by its exponential decay law, which is above the limit of 1e-5. The field point is now the equivalent rocksalt site in the middle layer, (0.5, 0, 0), so the nearest missing layers lie two lattice constants away on both sides. No tolerance and no tested quantity has changed.

The change:

```diff
@@ -30,4 +30,6 @@
     Lengths are in cubic lattice constants. A smooth in-plane window limits
     the explicit sum; the remainder is integrated as a continuous sheet.
+    The field point should lie near the middle layer, because the neglected
+    outer layers act on it with a strength that decays with their distance.
     """
     n = int(4.8 * smooth)
@@ -124,5 +126,6 @@
 
 # Slab sums: Lorentz field in the plane, Lorentz minus 4 pi P along the normal.
-offsets = {"same sublattice": (0, 0, 0), "rocksalt": (0.5, 0.5, 0.5),
+# The rocksalt site is taken in the middle layer, half a lattice constant away.
+offsets = {"same sublattice": (0, 0, 0), "rocksalt": (0.5, 0, 0),
            "zincblende": (0.25, 0.25, 0.25)}
 sums = {}
```

After the repair:

```
Slab dipole fields in units of 4 pi P (in-plane, normal)
  same sublattice: 0.333333, -0.666667
  rocksalt: 0.333333, -0.666667
  zincblende: 0.333333, -0.666667
  largest shift, 7 to 13 layers and doubled range: 3.7e-07
Overestimate of eps_inf: 10 %
Limit of LO error for f -> 1: -4.65 %
Born-charge excess that cancels it: 4.88 %
GaAs, rough inputs: a = 5.7 angstrom, Z* = 2.1 e, eps_inf = 11.0
  TO = 270 cm^-1, gap = 1.4 eV, masses = (69.7, 74.9) u
  cell volume = 312.4 bohr^3, mu = 65812 m_e
  LO^2 - TO^2 = 11802 cm^-2, f = 0.1393
  LO reference = 291.04, with raised eps = 289.19 cm^-1
  LO error = -1.85 cm^-1 = -0.229 meV = -0.64 %
  first order = -2.03, second order = -1.83 cm^-1
  splitting = 21.04 -> 19.19 cm^-1 (-8.8 %)
  ion-crystal LO = 291.04 -> 289.19 cm^-1
  error range (Z*, eps 5 %, TO 2 %): -2.16 to -1.58 cm^-1
  LO shift, Z* up 3 %: +1.23 cm^-1
  LO shift, TO down 3 %: -7.50 cm^-1
  LO shift, a up 1 %, TO fixed: -0.60 cm^-1
  LO shift, eps at LO frequency: -0.0122 cm^-1
  polarizability alone raised: Z* = 2.278 e, TO = 268.43 cm^-1
    LO shift then = -0.04 cm^-1
  n-type, 1e+17 cm^-3, band mass 0.07 m_e: plasma = 107.9 cm^-1
    upper coupled mode minus LO = +3.14 cm^-1
MgO, rough inputs: a = 4.2 angstrom, Z* = 2.0 e, eps_inf = 3.0
  TO = 400 cm^-1, gap = 7.8 eV, masses = (24.3, 16.0) u
  cell volume = 125.0 bohr^3, mu = 17587 m_e
  LO^2 - TO^2 = 367157 cm^-2, f = 0.6965
  LO reference = 726.06, with raised eps = 702.69 cm^-1
  LO error = -23.36 cm^-1 = -2.896 meV = -3.22 %
  first order = -25.28, second order = -23.20 cm^-1
  splitting = 326.06 -> 302.69 cm^-1 (-7.2 %)
  ion-crystal LO = 726.06 -> 702.69 cm^-1
  error range (Z*, eps 5 %, TO 2 %): -25.88 to -20.98 cm^-1
  LO shift, Z* up 3 %: +15.24 cm^-1
  LO shift, TO down 3 %: -6.54 cm^-1
  LO shift, a up 1 %, TO fixed: -7.47 cm^-1
  LO shift, eps at LO frequency: -0.0225 cm^-1
  polarizability alone raised: Z* = 2.120 e, TO = 383.12 cm^-1
    LO shift then = -3.69 cm^-1
every check passed
```
